\section*{Early saturation voltage of a source-gated transistor from two capacitances, part 1}

(Sections cited here and not found follow in the second part.)

\section{Pinch-off under the source}

\subsection{The error to be avoided}

A designer who treats a source-gated transistor as an ordinary field-effect transistor expects its drain current to saturate when the drain voltage reaches the gate voltage less a threshold. For the structure computed below, at a gate voltage of 15 V, that rule gives between 15.2 and 15.5 V, depending on how the threshold is defined. The model of this appendix gives 2.0 V, because the semiconductor is emptied of electrons first under the source. A circuit laid out with the ordinary rule reserves far too much supply voltage. A compact model built on it also has the wrong dependence on the gate: its saturation voltage rises by 1 V per volt of gate voltage, where the correct rise is about 0.16 V per volt.

The small slope is the ratio of the insulator capacitance to the sum of the insulator and depleted-film capacitances. This ratio belongs to the electrostatic potential at pinch-off. The voltage at which the potential under the source stops following the drain has the same slope except for a small thermal term, which is derived here as well. A saturation voltage read from the current at a fixed fraction of its limit has a somewhat lower slope.

\subsection{Structure and conventions}

An n-type semiconductor film of thickness $d_s$, permittivity $\varepsilon_s$ and uniform donor density $N$ has the source metal on its upper face. An insulator of thickness $d_i$ and permittivity $\varepsilon_i$ separates its lower face from the gate. The coordinate $y$ runs from the source metal ($y=0$) to the insulator ($y=d_s$). The source is at zero voltage, the gate at $V_G$, and the drain, beyond the edge of the source, is positive. Electrons then pass from the metal into the film, so that the source barrier is reverse biased. The capacitances per unit area are
\begin{equation}
C_i=\frac{\varepsilon_i}{d_i},\qquad C_s=\frac{\varepsilon_s}{d_s},\qquad C_\Sigma=C_i+C_s,\qquad r=\frac{C_i}{C_\Sigma}.
\end{equation}

The source is taken to be long compared with the distance over which lateral fields decay, so that a one-dimensional treatment holds under most of it. Space charge is fixed, and electrons obey Boltzmann statistics. Let $\phi(y)$ be the electrostatic potential measured from the film at the source metal, $\phi(0)=0$, and let $\psi=\phi(d_s)$. With a source barrier $q\phi_B$, the conduction-band edge lies at $q(\phi_B-\phi)$ above the source Fermi level. If the electrons have the quasi-Fermi energy $-qV$, their density is
\begin{equation}
n=N_c\exp\!\left(\frac{\phi-\phi_B-V}{V_t}\right),\qquad V_t=\frac{kT}{q},
\label{eq:density}
\end{equation}
where $N_c$ is the effective density of band states. The voltage $V$ is what the drain imposes on the electron layer through the channel.

Source and gate are of the same metal, so for ideal interfaces the potential at the gate on the scale of $\phi$ is $V_G$. A source barrier set by Fermi-level pinning, or a dipole at the insulator, adds a constant offset to $V_G$. If the gate metal has a different barrier $q\phi_g$ to the same semiconductor, $V_G$ is replaced by $V_G+\phi_B-\phi_g$. A fixed charge $\sigma_f$ per area at the insulator surface adds $\sigma_f/C_i$. Both are constant shifts and leave every slope unchanged at corresponding points.

\subsection{Charge balance in the film}

Poisson's equation in the film is
\begin{equation}
\phi''=-\frac{q}{\varepsilon_s}(N-n).
\end{equation}
Multiply by $y$ and integrate over the film. Integration by parts on the left gives
\begin{equation}
\int_0^{d_s}y\,\phi''\,dy=d_s\phi'(d_s)-\int_0^{d_s}\phi'\,dy=d_s\phi'(d_s)-\psi ,
\end{equation}
and therefore
\begin{equation}
d_s\phi'(d_s)-\psi=-\frac{qNd_s^2}{2\varepsilon_s}+\frac{q}{\varepsilon_s}\int_0^{d_s}y\,n\,dy .
\label{eq:moment}
\end{equation}
The insulator holds no charge, so its potential gradient is $(V_G-\psi)/d_i$. Continuity of the normal displacement at $y=d_s$ requires
\begin{equation}
\varepsilon_s\phi'(d_s)=C_i(V_G-\psi).
\label{eq:gauss}
\end{equation}
Multiplying (\ref{eq:moment}) by $C_s=\varepsilon_s/d_s$ and inserting (\ref{eq:gauss}) gives
\begin{equation}
\frac{q}{d_s}\int_0^{d_s}y\,n\,dy=C_i(V_G-\psi)-C_s\psi+\frac{qNd_s}{2}.
\label{eq:balance}
\end{equation}
The factor $y/d_s$ weights each charge by its distance from the source metal. It is also the origin of the factor one half in the donor term: the mean of $y/d_s$ over the film is $1/2$.

If the electrons form a layer close to the insulator, $y/d_s\simeq1$ wherever $n$ matters. The left side is then $qn_s$, with $n_s$ the number of electrons per area, and (\ref{eq:balance}) becomes
\begin{equation}
qn_s=C_\Sigma(\psi_p-\psi),\qquad
\psi_p=rV_G+\frac{qNd_s}{2C_\Sigma}.
\label{eq:psip}
\end{equation}
Setting $n_s=0$ gives $\psi=\psi_p$, the pinch-off potential. Its slope is
\begin{equation}
\frac{d\psi_p}{dV_G}=\frac{C_i}{C_i+C_s}=r .
\label{eq:slope0}
\end{equation}

The circuit meaning is direct. Once the electrons are gone, the interface is a floating node between two capacitors in series. A small change $\delta V_G$ displaces equal charge through both, $C_i(\delta V_G-\delta\psi)=C_s\delta\psi$, and solving for $\delta\psi$ reproduces (\ref{eq:slope0}). The donors are fixed and drop out of the change. The ratio $r$ is a voltage division. It should not be confused with the series capacitance $C_iC_s/C_\Sigma$, which gives the charge supplied by the gate per volt.

\subsection{Where the last electrons are}

Equation (\ref{eq:psip}) needs the last electrons to be at the insulator. In the electron-free film $\phi''<0$, so $\phi'$ is smallest at $y=d_s$. If it is positive there, $\phi$ rises throughout the film and has its maximum at the insulator. By (\ref{eq:gauss}) this requires $V_G>\psi_p$. From (\ref{eq:psip}),
\begin{equation}
V_G-\psi_p=\frac{C_sV_G-qNd_s/2}{C_\Sigma}
=\frac{C_s}{C_\Sigma}(V_G-V_b),\qquad
V_b=\frac{qNd_s}{2C_s}=\frac{qNd_s^2}{2\varepsilon_s}.
\label{eq:vb}
\end{equation}
The condition is thus $V_G>V_b$. The opposite case is treated in the second half.

\subsection{From potential to voltage}

The drain sets $V$, not $\psi$, and the relation between them comes from (\ref{eq:density}). Let $F$ be the potential gradient in the film just inside the electron layer. At a distance $z=d_s-y$ from the insulator the potential is $\psi-Fz$, and
\begin{equation}
n_s=N_c\,e^{(\psi-\phi_B-V)/V_t}\int_0^\infty e^{-Fz/V_t}\,dz
=\frac{N_cV_t}{F}\,e^{(\psi-\phi_B-V)/V_t}.
\label{eq:ns}
\end{equation}
The upper limit may be infinite because the layer thickness $V_t/F$ is much smaller than $d_s$. Near pinch-off $F$ is close to its electron-free value, which follows from (\ref{eq:gauss}) and (\ref{eq:vb}):
\begin{equation}
F=\frac{C_i(V_G-\psi_p)}{\varepsilon_s}=\frac{C_iC_s}{\varepsilon_sC_\Sigma}(V_G-V_b).
\label{eq:F}
\end{equation}

Two approximations have been made. The electrons' own field, about $C_\Sigma V_t/\varepsilon_s$ at the knee defined below, must be small compared with $F$. The change of field due to donors within the layer, $qNV_t/(\varepsilon_sF)$, must also be small compared with $F$. Both fail as $V_G$ approaches $V_b$, where $F$ vanishes.

Define the dimensionless electron charge
\begin{equation}
u=\frac{\psi_p-\psi}{V_t}=\frac{qn_s}{C_\Sigma V_t}.
\end{equation}
Equating (\ref{eq:ns}), multiplied by $q$, to $C_\Sigma V_tu$ and dividing by $C_\Sigma V_t$ gives
\begin{equation}
u=\frac{qN_c}{FC_\Sigma}\exp\!\left(\frac{\psi_p-\phi_B-V}{V_t}-u\right).
\end{equation}
Taking the logarithm and solving for $V$,
\begin{equation}
V=\psi_p-\phi_B+V_t\ln\frac{qN_c}{FC_\Sigma}-V_t(u+\ln u).
\label{eq:Vu}
\end{equation}
At fixed $V_G$, $dV/du=-V_t(1+1/u)$ and $d\psi/du=-V_t$. Their quotient is
\begin{equation}
\frac{d\psi}{dV}=\frac{u}{1+u}=\frac{C_n}{C_n+C_\Sigma},\qquad C_n=\frac{qn_s}{V_t}=C_\Sigma u .
\label{eq:follow}
\end{equation}
Here $C_n$ is the capacitance of the electron layer at fixed $F$. With many electrons ($u\gg1$) the interface potential follows the drain. With few ($u\ll1$) it is held by the two dielectric capacitances and no longer responds.

The change from one behaviour to the other is smooth, so a saturation voltage needs a definition. The natural one is the knee where $d\psi/dV=1/2$, that is $u=1$. Equation (\ref{eq:Vu}) then gives
\begin{equation}
V_{\rm sat1}=\psi_p-\phi_c,\qquad
\phi_c=\phi_B+V_t-V_t\ln\frac{qN_c}{FC_\Sigma}.
\label{eq:vsat}
\end{equation}
Subtracting (\ref{eq:vsat}) from (\ref{eq:Vu}) gives a form needed later,
\begin{equation}
V=V_{\rm sat1}-V_t(u-1+\ln u).
\label{eq:Vrel}
\end{equation}
A different criterion, $u=u_0$, moves the saturation voltage by the constant $-V_t(u_0-1+\ln u_0)$. Within the approximations above, which need $u_0$ of order one or less, it does not alter the slope; in the example below the criterion $u_0=9$ lowers the slope from 0.1645 to 0.1638.

In (\ref{eq:vsat}) the gate voltage enters through $\psi_p$ and through $\ln F$. Since $V_{\rm sat1}$ contains $-V_t\ln F$ and $F\propto V_G-V_b$,
\begin{equation}
\frac{dV_{\rm sat1}}{dV_G}=\frac{C_i}{C_i+C_s}-\frac{V_t}{V_G-V_b}.
\label{eq:slope}
\end{equation}
The last term arises because a higher gate voltage squeezes the electrons into a thinner layer. A given sheet density then needs a higher volume density, and so a slightly lower $V$. For $V_G-V_b\gg V_t/r$ the capacitance ratio alone remains.

\subsection{Numbers for the electrostatic result}

The example takes $d_s=100$ nm, $d_i=300$ nm, relative permittivities 11.7 and 7.0, $N=10^{16}$ cm$^{-3}$, $N_c=2\times10^{20}$ cm$^{-3}$, a 0.70 eV barrier and 300 K, so that $V_t=25.85$ mV. The capacitances are $C_i=20.66$ and $C_s=103.59$ nF/cm$^2$, and
\begin{equation}
r=\frac{20.66}{20.66+103.59}=0.1663 .
\end{equation}
At $V_G=15$ V the gate contributes $0.1663\times15=2.494$ V to $\psi_p$ and the donors 0.064 V, so $\psi_p=2.558$ V. With $\phi_c=0.546$ V,
\begin{equation}
V_{\rm sat1}=2.558-0.546=2.012\ {\rm V}.
\end{equation}
The boundary voltage is $V_b=0.077$ V, so the condition $V_G>V_b$ holds with a wide margin. The layer thickness is $V_t/F=1.04$ nm. The electrons' own field is then about $(1.04/100)(C_\Sigma/C_s)\simeq1.2\%$ of $F$.

These formulas were tested against a numerical solution of the full Poisson equation with the density (\ref{eq:density}). There the knee was located from $d\psi/dV=1/2$, without use of (\ref{eq:vsat}). The solution gives 0.378, 1.192, 2.012 and 2.836 V at gate voltages of 5, 10, 15 and 20 V, and the formula agrees to within 0.1 mV in each case. Around 15 V the numerical slope is 0.1645. Equation (\ref{eq:slope}) gives $0.1663-0.02585/14.92=0.1645$, so the thermal term, about 1\% of $r$, is resolved. A second stack, with a 50 nm film and a 100 nm insulator, has $r=0.2303$. At 10 V its numerical slope is 0.2276, against 0.2277 from (\ref{eq:slope}).

One volt below the knee the numerical electron charge exceeds $C_\Sigma(\psi_p-\psi)$ by 1.45\%. Equation (\ref{eq:balance}) accounts for this: the mean of $y/d_s$ over the electrons is $1/1.0145$, which places them on average 1.4 nm from the insulator.

\section{From pinch-off to drain current}

\subsection{Quantities carried over}

The film under the source has thickness $d_s$, permittivity $\varepsilon_s$ and donor density $N$; $C_s$ and $C_i$ are the film and insulator capacitances per area, $C_\Sigma$ is their sum, and $r=C_i/C_\Sigma$. The potential $\phi$ is zero at the source metal and $\psi$ at the insulator. The electrons at the insulator have quasi-Fermi voltage $V$ and sheet charge $qn_s=C_\Sigma V_tu$, with $\psi=\psi_p-V_tu$. The first half gave
\begin{align}
V_{\rm sat1}&=\psi_p-\phi_c,\qquad \psi_p=rV_G+\frac{qNd_s}{2C_\Sigma},\label{eq:r1}\\
V&=V_{\rm sat1}-V_t(u-1+\ln u),\label{eq:r2}
\end{align}
for $V_G>V_b=qNd_s^2/(2\varepsilon_s)$. In the example $V_G=15$ V, $r=0.1663$, $\psi_p=2.558$ V and $V_{\rm sat1}=2.012$ V.

\subsection{Why the injected current stops rising}

With the electrons in a thin layer at the insulator, the rest of the film holds donors alone, and $\phi=E_sy-qNy^2/(2\varepsilon_s)$. The condition $\phi(d_s)=\psi$ fixes the gradient at the source,
\begin{equation}
E_s=\frac{\psi+V_b}{d_s}.
\label{eq:Es}
\end{equation}
Since $\psi$ tends to $\psi_p$ above the knee, $E_s$ tends to a value set by the gate.

The injected current depends on this field. Let $v(y)$ be the local quasi-Fermi voltage, rising from 0 at the metal to $V$ at the insulator. In steady state the current density $J$, counted positive for electrons entering the film, is independent of $y$:
\begin{equation}
J=q\mu n\frac{dv}{dy}=q\mu N_c\,e^{(\phi-\phi_B)/V_t}e^{-v/V_t}\frac{dv}{dy}.
\end{equation}
Move the factor containing $\phi$ to the left and integrate across the film. On the right, $\int_0^Ve^{-v/V_t}dv=V_t(1-e^{-V/V_t})$, so
\begin{equation}
J=\frac{q\mu N_cV_t\,(1-e^{-V/V_t})}{\displaystyle\int_0^{d_s}\exp\!\left[\frac{\phi_B-\phi(y)-q/(16\pi\varepsilon_sy)}{V_t}\right]dy}.
\label{eq:J}
\end{equation}
The last term in the exponent is the image potential. An electron at distance $y$ from the metal is attracted with force $q^2/(16\pi\varepsilon_sy^2)$, which lowers its energy by $q^2/(16\pi\varepsilon_sy)$. Equation (\ref{eq:J}) assumes that drift and diffusion in the film limit the flow, as suits a low mobility, and that the metal keeps $v(0)=0$. This needs $\mu E_s$ well below the emission velocity $\sqrt{kT/(2\pi m)}$. In the example the ratio is about 0.1 for the free-electron mass. That figure is optimistic, because the $N_c$ used here is eight times the free-electron value. Measured against the free-electron Richardson current over the lowered barrier, the plateau current below is 0.36 of the supply, and the two limits in series would lower $J$ by about a quarter. A mobility a few times larger would break the assumption.

Near the metal $\phi\simeq E_sy$. The barrier reduction $E_sy+q/(16\pi\varepsilon_sy)$ has its minimum at $y=\sqrt{q/(16\pi\varepsilon_sE_s)}$, where the two terms are equal. The barrier top is thus lowered by
\begin{equation}
\Delta\phi=2\sqrt{\frac{qE_s}{16\pi\varepsilon_s}}=\sqrt{\frac{qE_s}{4\pi\varepsilon_s}} .
\end{equation}
Below the knee, a rising drain voltage raises $E_s$, and this increases $J$ both through the drift velocity $\mu E_s$ and through the lowering of the barrier. Above the knee $E_s$ is constant, and for $V\gg V_t$ nothing else in (\ref{eq:J}) depends on $V$.

The numerical solution shows this sequence, with $\mu=1$ cm$^2$/Vs:
\begin{center}
\begin{tabular}{ccc}
$V$ (V) & $E_s$ (MV/cm) & $J$ ($10^{-5}$ A/cm$^2$)\\
1.01 & 0.168 & 2.76\\
2.01 & 0.261 & 6.08\\
2.51 & 0.264 & 6.20\\
7.01 & 0.264 & 6.20
\end{tabular}
\end{center}
The plateau agrees with (\ref{eq:Es}): $(2.558+0.077)/100$ V/nm is 0.264 MV/cm. The image lowering there is 57 meV. The current is far from constant below the knee; it rises by a factor 2.2 between 1.01 and 2.01 V. Without the image force the factor would be 1.55, the ratio of the fields; the lowering of the barrier supplies the rest.

The first half took the quasi-Fermi level to be flat across the electron layer and ignored electrons in transit. Their density, $J/(q\mu E_s)=1.5\times10^9$ cm$^{-3}$, is negligible beside $10^{16}$ donors per cm$^3$.

The drain voltage at which the film under the source pinches off is now known, with a slope in gate voltage close to $C_i/(C_i+C_s)$, and the injected current density levels off above it because the gate then sets the source field. It remains to find how far the drain's influence reaches along the source, to treat the uncovered channel and the buried regime, and to examine the model's limits and its use in design.
